\section*{Adaptive Langevin dynamics: feedback friction against force noise of unknown size, part 2}

Classical nuclei are to be sampled at temperature $T$, with $kT=1/\beta$, although each computed force carries an independent, zero-mean random error of covariance $\Sigma$ and unknown size (variance $s^2$ per component where equal). Hartree atomic units are used. The step is $h$, $M$ is the diagonal mass matrix, and $K=p^TM^{-1}p$ is twice the kinetic energy of the $N$ momenta sharing a friction $\xi$. The adaptive Langevin equations are
\begin{align}
dq&=M^{-1}p\,dt,\qquad dp=-\nabla U\,dt-\xi p\,dt+D^{1/2}dW,\nonumber\\
d\xi&=\mu^{-1}(K-NkT)\,dt,\qquad D=h\Sigma+2\gamma_A\,kT\,M.\label{eq:adl}
\end{align}
Here $\mu$ is the thermal inertia, $\gamma_A$ sets the applied noise, $\nu^2=NkT/\mu$, $\gamma_i=\beta D_{ii}/(2m_i)$ and $\gamma_F=\beta hs^2/(2m)$; $\gamma_{\rm F}$ is instead $\gamma_i$ for fluorine. If $D=\sigma^2M$ with constant $\sigma>0$, the stationary density, with $H=K/2+U$, is
\begin{equation}
\rho_*\propto\exp\Big[-\beta H-\frac{\beta\mu}{2}(\xi-\hat\gamma)^2\Big],\qquad\hat\gamma=\frac{\beta\sigma^2}{2}.\label{eq:star}
\end{equation}
So $\xi$ has variance $kT/\mu$ and is negative with probability $\Phi(-\hat\gamma\sqrt{\beta\mu})$, $\Phi$ being the standard normal distribution function. With one friction per atom and independent, constant noise, the same holds for each friction, centred at that atom's $\gamma_i$.

For a diatomic with equal independent noise on both atoms and $M_t=m_1+m_2$, the translation (com) and internal motion (rel) have
\begin{equation}
\gamma_{\rm com}=\gamma_A+\frac{\beta hs^2}{M_t},\qquad\gamma_{\rm rel}=\gamma_A+\frac{\beta hs^2(m_1^2+m_2^2)}{2m_1m_2M_t}.\label{eq:modes}
\end{equation}
If many such molecules share one nearly constant $\xi$, then $\xi=\bar\gamma=(\gamma_{\rm com}+\gamma_{\rm rel})/2$ and $T_{\rm mode}/T=\gamma_{\rm mode}/\xi$.

The entropy rate in the computed results is that of $\int\rho\ln(\rho/\rho_*)$, checked for a quartic oscillator with a correlated Gaussian trial density $\rho$.

\section{How the friction approaches its mean}

To choose $\nu$ one needs the transient. Take $D=\sigma^2M$ and $N\to\infty$ at fixed $\nu$, where $\theta=K/(NkT)$ has relative fluctuations of order $N^{-1/2}$ and $\xi$ becomes deterministic (mean field). The energy per degree of freedom changes at the rate $kT(\hat\gamma-\xi\theta)$, injection $\sigma^2/2=kT\hat\gamma$ minus dissipation $\xi K/N$. If that energy is $c\,kT\theta$, then
\begin{equation}
c\,\dot\theta=\hat\gamma-\xi\theta,\qquad\dot\xi=\nu^2(\theta-1),\label{eq:mf}
\end{equation}
with $c=\tfrac12$ for free motion and $c=1$ for harmonic modes fast enough ($\omega\gg\hat\gamma,\nu$) to share energy equally between kinetic and potential parts. For $V=c(\theta-1-\ln\theta)+(\xi-\hat\gamma)^2/(2\nu^2)\ge0$,
\begin{equation}
\dot V=\frac{\theta-1}{\theta}(\hat\gamma-\xi\theta)+(\xi-\hat\gamma)(\theta-1)=(\theta-1)\hat\gamma\Big(\frac1\theta-1\Big)=-\hat\gamma\frac{(\theta-1)^2}{\theta}.
\end{equation}
The level sets of $V$ are bounded in $\theta>0$, and $\dot V$ can stay zero along a trajectory only if $\theta=1$ persists, which by the first equation needs $\xi=\hat\gamma$. By LaSalle's principle every start with $\theta>0$ ends at $(1,\hat\gamma)$ when $\hat\gamma>0$; in this limit the friction does settle. With $\theta=1+u$ and $\xi=\hat\gamma+y$, linear order gives $c\dot u=-\hat\gamma u-y$ and $\dot y=\nu^2u$, so the rates obey
\begin{equation}
\lambda^2+\frac{\hat\gamma}{c}\lambda+\frac{\nu^2}{c}=0 .\label{eq:rates}
\end{equation}
For $\nu\ll\hat\gamma$ the slow root is $-\nu^2/\hat\gamma$ to leading order, and a large $\mu$ buys a sharp friction at the price of a long transient. For $4c\nu^2>\hat\gamma^2$ the roots are complex with real part $-\hat\gamma/(2c)$; raising $\nu$ further does not speed the decay and widens $\xi$. A $\nu$ of the order of $\hat\gamma$ is therefore enough, and $\gamma_A$ sets a floor under the damping in this regime.

\section{The algorithm at finite step}\label{sec:step}

The symmetric splitting BADODAB composes a kick B, a drift A, a feedback update D and a friction step O. With $F$ the stored noisy force and $R$ a vector of standard normal numbers, one step is
\begin{align}
&p\leftarrow p+\tfrac h2F,\quad q\leftarrow q+\tfrac h2M^{-1}p,\quad\xi\leftarrow\xi+\tfrac{h}{2\mu}(K-NkT),\nonumber\\
&p\leftarrow e^{-\xi h}p+\big[\gamma_AkT\,(1-e^{-2\xi h})/\xi\big]^{1/2}M^{1/2}R,
\end{align}
followed by D, A, one new force and B. The O step solves $dp=-\xi p\,dt+\sqrt{2\gamma_AkT}M^{1/2}dW$ at fixed $\xi$, the variance being $2\gamma_AkT\,m\int_0^he^{-2\xi t}dt$. The bracket is positive for either sign of $\xi$ and tends to $2\gamma_AkT\,h$ at $\xi=0$. The variance $s^2$ appears nowhere.

The step error can be found in closed form for one harmonic mode with $\xi>0$ frozen at the value where its mean update vanishes. Scale to $Q=\omega q\sqrt{m/kT}$ and $P=p/\sqrt{m\,kT}$, and put $w=\omega h<2$, $a=1-w^2/4$, $\kappa=e^{-\xi h}$. From the state $(Q,P_1)$ just after O, the two half kicks merge:
\begin{equation}
Q'=Q+\tfrac w2P_1,\qquad P_2=P_1-wQ'+\eta,\qquad Q_2=Q'+\tfrac w2P_2,
\end{equation}
where $\langle\eta^2\rangle=h^2s^2/(m\,kT)=2\gamma_Fh$ and $\eta$ is independent of $Q'$ and $P_1$. Writing $Q=Q'-\tfrac w2P_1$,
\begin{equation}
Q_2^2-Q^2=wQ'(P_1+P_2)+\tfrac{w^2}{4}(P_2^2-P_1^2).\label{eq:qq}
\end{equation}
Adding $a(P_2^2-P_1^2)$ completes the last coefficient to one, and the sum is $(P_1+P_2)(wQ'+P_2-P_1)=(P_1+P_2)\eta$, of mean $2\gamma_Fh$. Since O leaves $Q$ alone, stationarity gives $\langle Q_2^2\rangle=\langle Q^2\rangle$, so $\langle P_2^2\rangle-\langle P_1^2\rangle=2d$ with $d=\gamma_Fh/a$. The two D updates see $P_2$ and $P_1$, so zero mean drift is $\langle P_1^2\rangle+\langle P_2^2\rangle=2$, and $\langle P_2^2\rangle=1+d$, $\langle P_1^2\rangle=1-d$. The O step demands $1-d=\kappa^2(1+d)+(\gamma_A/\xi)(1-\kappa^2)$, that is $(1-\kappa^2)(1-\gamma_A/\xi)=d(1+\kappa^2)$, or
\begin{equation}
\tanh(\xi h)\Big(1-\frac{\gamma_A}{\xi}\Big)=d=\frac{\gamma_Fh}{1-\omega^2h^2/4}.\label{eq:tanh}
\end{equation}
The left side is negative below $\xi=\gamma_A$ and rises from zero toward one above it, so a solution exists only for $d<1$; stronger noise cannot be absorbed at this step. With $\tanh x\approx x(1-x^2/3)$, $\xi=\gamma_A+\gamma_F[1+\omega^2h^2/4+\xi^2h^2/3]$ to second order in $h$ at fixed rates.

For the positions let $X=\langle Q'^2\rangle=T_{\rm conf}/T$ at the point where the force is evaluated. The mean of \eqref{eq:qq} gives $\langle Q'(P_1+P_2)\rangle=-wd/2$, and the kick gives $\langle Q'(P_2-P_1)\rangle=-wX$, so $\langle Q'P_1\rangle=\tfrac w2(X-\tfrac d2)$ and $\langle Q'P_2\rangle=-\tfrac w2(X+\tfrac d2)$. The O step scales the cross moment, $\langle QP_1\rangle=\kappa\langle Q_2P_2\rangle$, with $\langle QP_1\rangle=\langle Q'P_1\rangle-\tfrac w2(1-d)$ and $\langle Q_2P_2\rangle=\langle Q'P_2\rangle+\tfrac w2(1+d)$. Dividing by $w/2$ gives $X-1+\tfrac d2=\kappa(1-X+\tfrac d2)$, so $(1-X)(1+\kappa)=\tfrac d2(1-\kappa)$ and
\begin{equation}
T_{\rm conf}/T=1-\tfrac d2\tanh(\xi h/2).\label{eq:conf}
\end{equation}
The error is $\gamma_F\xi h^2/4$ of $T$ to leading order, with no term in $\omega^2h^2$ alone. Both results are tested against the discrete Lyapunov equation of the map; the harsh case $w=1.2$, $\gamma_Fh=0.3$, $\gamma_Ah=0.1$ has $d=0.3/0.64=0.46875$, $\xi h=0.6290$ and $T_{\rm conf}/T=0.9286$.

\section{Worked example: LiF molecules}

The bond potential is a polynomial fit to an RHF/cc-pVDZ scan, with $r_e=2.981$ bohr, force constant $0.1945$ hartree/bohr$^2$ and $\omega=\sqrt{0.1945/9266}=4.58\times10^{-3}$; its slope at 3.25 bohr matches the analytic gradient, $0.036132$ hartree/bohr. The masses are $12651$ (Li) and $34632$ (F), and their inequality is what splits the two mode temperatures in \eqref{eq:modes}. The nuclei are classical by assumption, although $\hbar\omega$ exceeds $kT=9.500\times10^{-4}$ hartree at 300 K. The round choices are $h=40$ (0.968 fs), synthetic Gaussian noise with $s=0.01$ hartree/bohr, $\gamma_A=5\times10^{-5}$, $\nu=1.5\times10^{-4}$, and a canonical start with $\xi=0$. Sampled bond lengths stayed within 2.68 to 3.44 bohr, inside the scan. With $hs^2=4\times10^{-3}$,
\begin{align}
\gamma_{\rm Li}&=5\times10^{-5}+\frac{4\times10^{-3}}{2(9.500\times10^{-4})(12651)}=2.164\times10^{-4},\nonumber\\
\gamma_{\rm F}&=5\times10^{-5}+\frac{4\times10^{-3}}{2(9.500\times10^{-4})(34632)}=1.108\times10^{-4},
\end{align}
whose inverses are 112 fs and 218 fs. A fixed friction $\gamma_A$ would hold a free Li atom with this noise at $2.164/0.5=4.3$ times the set temperature. The stochastic tests accept five standard errors, taken from independent groups, plus an allowance for step error of at most two per cent of the predicted value for stationary averages; the test of the transient allows instead one per cent of $\bar\gamma$ for the couplings its model neglects.

In the first run each atom of 800 molecules has its own friction, so $N=3$, $\mu=3kT/\nu^2=1.267\times10^5$ and the variance is $\nu^2/3=7.5\times10^{-9}$. The run gives $\langle\xi_{\rm Li}\rangle=(2.164\pm0.010)\times10^{-4}$ and $\langle\xi_{\rm F}\rangle=(1.110\pm0.009)\times10^{-4}$, with second moments about the predicted centres of $(7.59\pm0.10)\times10^{-9}$ and $(7.55\pm0.09)\times10^{-9}$. The width $\sqrt{7.5\times10^{-9}}=8.66\times10^{-5}$ is comparable to the means, and $\xi_{\rm F}$ is negative for a fraction $0.1003\pm0.0024$ of the time, against $\Phi(-1.108/0.866)=0.1004$. The feedback fixes the temperature of each atom but not the split between modes, which comes out as $T_{\rm com}/T=1.001\pm0.003$ and $T_{\rm rel}/T=1.000\pm0.003$. The moment $\langle(r-r_e)^2\rangle=(5.15\pm0.04)\times10^{-3}$ bohr$^2$ agrees with $5.146\times10^{-3}$ from quadrature of $r^2e^{-\beta U}$.

In the second run 40 molecules share one friction ($N=240$, 20 groups), and $\sqrt{kT/\mu}=9.7\times10^{-6}$ is 6\% of $\bar\gamma$, near the constant-$\xi$ limit. Equation \eqref{eq:modes} gives $\gamma_{\rm com}=1.3905\times10^{-4}$, $\gamma_{\rm rel}=1.8815\times10^{-4}$ and $\bar\gamma=1.636\times10^{-4}$ (148 fs), hence $T_{\rm com}/T=1.3905/1.636=0.850$ and $T_{\rm rel}/T=1.150$; at $\gamma_A=0$ the formula gives 0.784 and 1.216. The run yields $0.845\pm0.004$ and $1.157\pm0.004$, and $\langle(r-r_e)^2\rangle=(6.01\pm0.07)\times10^{-3}$ bohr$^2$ against $5.965\times10^{-3}$ from quadrature at $T_{\rm rel}$. The mean friction, $(1.650\pm0.008)\times10^{-4}$, lies 0.9\% above $\bar\gamma$, or 1.9 standard errors. For the stretch alone \eqref{eq:tanh} raises $\xi$ by the fraction $(0.00553/0.00753)(0.1833^2/4)=0.0062$ of $\gamma_{\rm rel}$, the printed ratio being 1.00623, while $T_{\rm conf}/T=0.99999$. One mode in six carries this shift, an estimated 0.1\% of $\bar\gamma$, which does not account for the excess; the run cannot tell the rest from sampling error.

The transient is compared with \eqref{eq:mf} written per mode: $\dot\theta_j=(\gamma_j-\xi\theta_j)/c_j$ for three translations and two rotations ($c=\tfrac12$) and one vibration ($c=1$), rotation and vibration both using $\gamma_{\rm rel}$, with $\dot\xi$ driven by the average of the six $\theta$. This neglects anharmonicity and vibration-rotation coupling. The friction overshoots, reading $1.89\times10^{-4}$ at $t=18020$ against $1.85\times10^{-4}$ in mean field, and the largest deviation over the run is $4.8\times10^{-6}$ for a standard error of $2.5\times10^{-6}$. The slowest linear decay rate of these equations, $1.41\times10^{-4}$ (171 fs), makes the discarded $1500\times40$ time units equal to 8.5 decay times. Equation \eqref{eq:rates} is tested separately on the second-moment equations of a harmonic mode at the LiF frequency with $\hat\gamma=\bar\gamma$: their slow pair is $(-8.178\pm12.572\,i)\times10^{-5}$, against $-\bar\gamma/2\pm i\sqrt{\nu^2-\bar\gamma^2/4}=(-8.180\pm12.573\,i)\times10^{-5}$. At $\nu=\bar\gamma/10$ the slow rate is $-1.653\times10^{-6}$, which differs by 1\% from the leading form $-\nu^2/\bar\gamma=-1.636\times10^{-6}$.

\section*{Computed results}
\begin{verbatim}
entropy rate, quadrature / formula (model units): -0.19885750 / -0.19885750
fit residual 3.2e-08 Eh; dU/dr(3.25) analytic/fit 0.036132/0.036132 Eh/bohr
r_e 2.9811 bohr, k 0.19451 Eh/bohr^2, omega 4.58173e-03 au, omega*h 0.1833
m_Li 12650.8, m_F 34632.0, M 47282.8, reduced 9266.0 m_e
T 300 K, kT 9.500435e-04 Eh, h 40 au = 0.9676 fs, s 0.01 Eh/bohr
gamma_A 5.00e-05 au, nu 1.50e-04 au, h s^2 4.00e-03 au
noise part of gamma: Li 1.6641e-04, F 6.0787e-05 au
gamma_Li 2.1641e-04 au (1/gamma 111.8 fs)
gamma_F 1.1079e-04 au (1/gamma 218.3 fs)
gamma_com 1.3905e-04, gamma_rel 1.8815e-04, mean 1.6360e-04 au (147.9 fs)
stress: w h 1.2000, gF h 0.30000, gA h 0.10000, d 0.468750
  xi h 0.628997, xi/gamma 1.57249, Tconf/T 0.9286272
LiF stretch: w h 0.1833, gF h 0.00553, gA h 0.00200, d 0.005573
  xi h 0.007573, xi/gamma 1.00623, Tconf/T 0.9999894
nu as run: rate -8.1776e-05 +- 1.2572e-04i, quadratic -8.1798e-05 +- 1.2573e-04i au
nu = gamma/10: rate -1.6527e-06 +- 0.0000e+00i, quadratic -1.6527e-06 +- 0.0000e+00i au
  overdamped limit -nu^2/gamma -1.6360e-06 au
run 1, one xi per atom
G 800, n 1, N 3, mu 1.2667e+05 au, steps 7000, burn 2000, r in 2.68-3.44 bohr
  <xi_Li>: 2.1644e-04 +- 1.0e-06, theory 2.1641e-04 au
  var xi_Li: 7.5876e-09 +- 1.0e-10, theory 7.5000e-09 au^2
  P(xi_Li<0): 6.5512e-03 +- 5.8e-04, theory 6.2302e-03 
  <xi_F>: 1.1098e-04 +- 8.8e-07, theory 1.1079e-04 au
  var xi_F: 7.5468e-09 +- 9.2e-11, theory 7.5000e-09 au^2
  P(xi_F<0): 1.0025e-01 +- 2.4e-03, theory 1.0040e-01 
  T_com/T: 1.0008e+00 +- 2.9e-03, theory 1.0000e+00 
  T_rel/T: 9.9960e-01 +- 2.9e-03, theory 1.0000e+00 
  <r>-r_e: 1.0415e-02 +- 5.2e-05, theory 1.0400e-02 bohr
  <(r-r_e)^2>: 5.1518e-03 +- 3.6e-05, theory 5.1461e-03 bohr^2
run 2, one xi per group of molecules
G 20, n 40, N 240, mu 1.0134e+07 au, steps 5000, burn 1500, r in 2.68-3.43 bohr
  nominal width sqrt(kT/mu) 9.682e-06 au
  <xi>: 1.6502e-04 +- 7.6e-07, theory 1.6360e-04 au
  T_com/T: 8.4496e-01 +- 3.7e-03, theory 8.4993e-01 
  T_rel/T: 1.1567e+00 +- 3.8e-03, theory 1.1501e+00 
  <r>-r_e: 1.2085e-02 +- 8.9e-05, theory 1.1986e-02 bohr
  <(r-r_e)^2>: 6.0069e-03 +- 6.7e-05, theory 5.9650e-03 bohr^2
  t 6020 au: xi 9.656e-05, mean field 9.483e-05 au
  t 12020 au: xi 1.831e-04, mean field 1.801e-04 au
  t 18020 au: xi 1.888e-04, mean field 1.849e-04 au
  t 30020 au: xi 1.687e-04, mean field 1.665e-04 au
  largest deviation 4.75e-06 au, standard error 2.45e-06 au
  slowest mean-field rate -1.414e-04 au (171 fs)
T_com/T, T_rel/T if gamma_A = 0: 0.7839, 1.2161
\end{verbatim}
